# Sign of the uncorrected dipole error for adsorption on polar slabs

**Question**

I am computing the adsorption of a polar molecule on one side of a slab, in a cell repeated in all three directions and without a dipole correction. On a nonpolar slab I understand the result: the periodic images create a field, the dipole lowers its energy in that field, and the molecule looks too strongly bound.

My slab, however, already has a dipole of its own. I expected its contribution to cancel when I subtract the bare-slab energy. Instead, turning the molecule over seems to change the error from overbinding to underbinding. If the slab and molecular dipoles are rigid and simply add, where does this come from, and when does the sign change? How large is the effect for something like upright water on a Janus MoSSe monolayer, with a 2 nm cell length?

**Answer**

The slab's own contribution does not cancel, because the error is quadratic in the total dipole. Subtracting the bare slab removes the square of its dipole but leaves a product of the two dipoles.

**Setting and conventions**

I use Hartree atomic units for the derivation. The cell has in-plane area $A$, length $L$ along the normal $z$, and volume $V=AL$. It is neutral, and its boundary lies in vacuum, clear of all charge. Its normal dipole is

$$p=\int_{\rm cell} z\,\rho(\mathbf r)\,d^3r ,$$

where $\rho$ is the charge density, so $p$ points from negative to positive charge. "Isolated" means one slab, still periodic in the plane, with no copies along $z$. "Rigid" means that $\rho$ is the same in the isolated and the repeated system.

**The field made by periodicity**

Average over the plane. The averaged density $\bar\rho(z)$ and potential $\bar\phi(z)$ obey $\bar\phi''=-4\pi\bar\rho$. For the isolated slab the field vanishes below it, so

$$\bar\phi_{\rm iso}'(z)=-4\pi N(z),\qquad N(z)=\int_{-\infty}^{z}\bar\rho(z')\,dz' .$$

Neutrality makes $N$ vanish above the slab too. Integrating by parts, with no boundary term, gives

$$\int N\,dz=-\int z\bar\rho\,dz=-\frac pA .$$

The potential above the slab therefore exceeds that below it by

$$\Delta\phi=-4\pi\int N\,dz=+\frac{4\pi p}{A}.$$

A periodic potential cannot have this net step. Within one cell, the periodic and isolated averaged potentials have the same second derivative, so they differ by a linear function:

$$\bar\phi_{\rm per}=\bar\phi_{\rm iso}-Fz+C .$$

Equal values at the two cell boundaries require $4\pi p/A-FL=0$, hence

$$F=\frac{4\pi p}{V}.$$

The added electric field is $-d(-Fz)/dz=+F$, which points along $p$.

The averaging has dropped the lateral structure of the images. Outside a slab, a component with in-plane wavevector $G\neq0$ obeys $\phi_G''=G^2\phi_G$ and decays as $e^{-G|z|}$. I neglect these terms, which requires the vacuum gap between the images to be large compared with $1/G$ for the smallest $G$; that length grows with the lateral size of the cell.

**The energy**

The electrostatic energy per cell is $\frac12\int\rho\phi$. Since $\rho$ is unchanged,

$$E_{\rm per}-E_{\rm iso}
=\frac12\int\rho\,(-Fz+C)\,d^3r
=-\frac12Fp+0
=-\frac{2\pi p^2}{V}.$$

The constant drops out by neutrality. The factor $\frac12$ is present because the field comes from the copies of the same dipole, not from an external source.

**The adsorption energy**

Let the bare slab have dipole $p_s$ and the covered slab $p_s+p_a$. Define

$$E_{\rm ads}=E_{\rm covered}-E_{\rm bare}-E_{\rm molecule},$$

so that binding is negative, and suppose that the molecular reference energy is correct. The error, uncorrected minus isolated-slab value, is

$$\begin{aligned}
\delta&=-\frac{2\pi}{V}\left[(p_s+p_a)^2-p_s^2\right]\\
&=-\frac{2\pi}{V}\left[p_s^2+2p_sp_a+p_a^2-p_s^2\right]\\
&=-\frac{2\pi}{V}\left(p_a^2+2p_sp_a\right).
\end{aligned}$$

The second term is the cross term. Physically, the adsorbate sits in the artificial field $4\pi p_s/V$ of the polar slab, and the slab sits in that of the adsorbate. Each contributes half of $-4\pi p_sp_a/V$.

If $p_s=0$, then $\delta=-2\pi p_a^2/V\le0$, which is the overbinding you expected. For a polar slab, the first line shows that

$$\delta>0\quad\Longleftrightarrow\quad |p_s+p_a|<|p_s| .$$

The error is positive when adsorption reduces the magnitude of the total dipole. Equivalently, $p_a$ must oppose $p_s$ and satisfy $0<|p_a|<2|p_s|$. The error vanishes at $p_a=0$ and $p_a=-2p_s$. Its largest positive value, $2\pi p_s^2/V$, occurs at $p_a=-p_s$, where the covered slab has no dipole and the whole error belongs to the bare slab.

This is a reversal of the sign of the error. The sign of $E_{\rm ads}$ itself changes only if the binding is weaker than the error.

**What turning the molecule over does**

Reversing $p_a$ leaves $p_a^2$ unchanged, so the spurious orientation preference is

$$\delta(p_a)-\delta(-p_a)=-\frac{8\pi p_sp_a}{V}.$$

It favours the molecule whose dipole is parallel to that of the slab. The isolated slab has no laterally averaged field in its vacuum, so this preference has no counterpart there.

The molecular reference also matters. Suppose you compute it as a free molecular layer with the same dipole $p_a$, in the same uncorrected cell. Its own error, $-2\pi p_a^2/V$, is then subtracted, leaving only $-4\pi p_sp_a/V$.

**Numbers for water on Janus MoSSe**

Take these rough inputs: a lattice constant of about 0.33 nm, set to 0.325 nm in the model, a potential step of 0.8 V across the layer, and a water dipole of 1.8 D. For a $3\times3$ hexagonal cell,

$$A=\frac{\sqrt3}{2}(3\times0.325\ {\rm nm})^2=0.823\ {\rm nm^2}.$$

With $L=2.0$ nm, $V=1.65\ {\rm nm^3}$. The step relation, $p_s=A\,\Delta\phi/4\pi$, gives $p_s=1.748$ D. I keep the extra digits only so that the arithmetic can be followed. In these units $2\pi/V=2.382\ {\rm meV/D^2}$.

Call the water "up" when its dipole is parallel to $p_s$, and "down" when it is opposite:

$$\begin{aligned}
\delta_{\rm up}&=-2.382\,(1.8^2+2\times1.748\times1.8)\ {\rm meV}=-22.7\ {\rm meV},\\
\delta_{\rm down}&=-2.382\,(1.8^2-2\times1.748\times1.8)\ {\rm meV}=+7.3\ {\rm meV}.
\end{aligned}$$

The second value is $+2.7\times10^{-4}$ hartree. On a nonpolar layer both orientations would give $-7.7$ meV. The cross term adds $-15.0$ meV for up and $+15.0$ meV for down, enough to reverse the sign in the second case. The down result is close to the largest possible positive error for this slab, because the total dipole is only $-0.05$ D.

The spurious preference for up is 30.0 meV, compared with a thermal energy of 25.9 meV at 300 K. If you used these energies to compare the populations of the two orientations, their ratio would be wrong by a factor $e^{30.0/25.9}\approx3.2$.

**Does a larger cell help?**

At fixed $A$ and fixed dipoles, the error falls as $1/L$. For down it is $+7.3$, $+4.8$ and $+3.6$ meV at $L=2$, 3 and 4 nm; for up it is $-22.7$, $-15.1$ and $-11.4$ meV.

Enlarging the cell sideways is different. The slab's step $\Delta\phi_s=4\pi p_s/A$ is then fixed, so $p_s$ grows with $A$, and

$$\delta=-\frac{2\pi p_a^2}{AL}-\frac{p_a\,\Delta\phi_s}{L}.$$

The first term falls as $1/A$, but the cross term does not depend on $A$. The formula holds only while the lateral terms $e^{-G|z|}$ stay negligible. Once the cell is much wider than $L$, each molecule still sees its column of copies along $z$. Two collinear dipoles a distance $nL$ apart have energy $-2p_a^2/(nL)^3$, so for rigid dipoles the first term levels off at $-2\zeta(3)\,p_a^2/L^3$ instead of vanishing. For water at $L=2$ nm this is about $-0.6$ meV, small beside the 15 meV cross term. Conversely, a smaller cell can remove the reversal. For a $2\times2$ cell, $p_s=1.748\times4/9=0.78$ D. With the water dipole held at 1.8 D, $|p_a|$ now exceeds $2p_s=1.55$ D, and the down error is negative again.

**When the dipoles are not rigid**

Let the isolated slab have dipole $p$ and linear polarizability $\alpha$ along $z$. Changing its dipole to $P$ costs $(P-p)^2/2\alpha$. For each $P$ the periodic energy shift is still $-2\pi P^2/V$, so the repeated slab minimizes

$$E(P)=E_{\rm iso}+\frac{(P-p)^2}{2\alpha}-\frac{2\pi P^2}{V}.$$

Setting the derivative to zero gives $P-p=xP$, with $x=4\pi\alpha/V$, so $P=p/(1-x)$. Substituting,

$$\begin{aligned}
E_{\rm per}-E_{\rm iso}
&=\frac{x^2P^2}{2\alpha}-\frac{2\pi P^2}{V}
=-\frac{2\pi P^2}{V}(1-x)\\
&=-\frac{2\pi}{V}\frac{p^2}{1-x},
\end{aligned}$$

where $1/2\alpha=2\pi/(xV)$ was used. This requires $x<1$.

A dielectric layer of thickness $d$ and normal permittivity $\varepsilon$ in an external field $F$ has polarization $(1-1/\varepsilon)F/4\pi$. Multiplying by its volume $Ad$ gives $\alpha$, and hence $x=(d/L)(1-1/\varepsilon)$. With rough values $d=0.6$ nm and $\varepsilon=7$, $x=0.257$. A water polarizability of about $0.0015\ {\rm nm^3}$ adds 0.011 when the molecule is present. Using $x=0.257$ for the bare layer and 0.268 for the covered one changes the errors to $-31.2$ meV (up) and $+9.8$ meV (down). Their magnitudes grow by about 35%, but the signs remain.

**How far to trust the example**

This is an electrostatic model with rough inputs, not an electronic-structure calculation of adsorbed water. Of the neglected effects sized here for static upright water, the layer's polarization is the largest. In the up case the artificial field, including polarization, is about 11 MV/cm. It tilts the bands across the layer by about $1.11\ {\rm V/nm}\times0.6\ {\rm nm}/7=0.095$ V, or 0.095 eV for an electron, well below a gap of roughly 1.6 eV.

Real water may tilt or rotate. A static tilt replaces 1.8 D by its normal component; any downward component up to 1.8 D still gives a positive rigid-dipole error in this cell. If all orientations were equally likely, the cross term would average to zero and $\langle\cos^2\theta\rangle=1/3$ would leave $-7.7/3=-2.6$ meV. A molecule otherwise free to turn in the uncorrected cell does not meet this condition, because the artificial field favours up. With Boltzmann weights at 300 K, the rigid formula gives a mean error of about $-6.0$ meV, and the cross term no longer averages to zero. Charge transfer is not calculated here. To undo the reversal in the rigid formula, it would have to add at least 1.7 D to the downward dipole, or slightly more in the opposite direction.

**The correction to apply**

For rigid dipoles, add $2\pi p^2/V$ to each slab energy, using that slab's total dipole; correcting only the adsorbate's $p_a^2$ leaves the cross term. For a polarizable slab, adding $2\pi P^2/V$ afterwards still leaves the distortion energy $(P-p)^2/2\alpha$. The compensating field should therefore act during the self-consistent calculation, so that the dipole relaxes to its isolated value.
